Does a negative Arrhenius barrier prove a negative Schottky barrier?

**Question**

I have been given a synthetic data set for a two-dimensional transistor: a monolayer MoS₂ channel 5000 nm long between two equal metal contacts. The gate holds the electron density at 5×10¹² cm⁻², the mobility is 30 cm²/Vs at 300 K and falls as T^(−1.5), and the drain voltage is 0.01 V. The contact barrier was withheld. The currents per width are:

250 K: 0.0598 µA/µm
300 K: 0.0472 µA/µm
350 K: 0.0379 µA/µm
400 K: 0.0311 µA/µm

I plotted ln(I/T^(3/2)) against 1/kT, as for thermionic emission into a two-dimensional band, and took the barrier as minus the slope. With points every 25 K, the fit gives −0.078 eV with R² = 0.993. Does this show that the metal Fermi level lies inside the conduction band, so that the Schottky barrier is negative? If not, what does the number measure, and how could I find the barrier?

**Answer**

It does not show that. A circuit with a barrier of +0.10 eV at each contact reproduces your currents. The number is mostly the temperature dependence of the channel, passed through a formula meant for the contact.

In the algebra I use atomic units (ħ = e = mₑ = 1) but keep Boltzmann's constant k. Currents are per width, β = 1/kT, and Φ is the height of the band edge at the contact above the metal Fermi level, taken as independent of temperature.

**What the analysis assumes**

Take a parabolic band of mass m and spin-valley degeneracy d. The metal fills the states that move into the channel, and every electron in them is transmitted. With momentum p at angle θ to the current, the injected current is

J = d/(4π²) ∫ p dp ∫ dθ (p cos θ/m) f,  −π/2 < θ < π/2.

The angular integral of cos θ is 2. With ε = p²/2m we have p² dp = m √(2mε) dε, so

J = [d √(2m)/(2π²)] ∫₀^∞ √ε f(Φ + ε) dε.  (1)

If Φ is several kT, the Fermi function is close to exp[−β(Φ + ε)]. Since ∫₀^∞ √ε exp(−βε) dε = (√π/2)(kT)^(3/2),

J = [d √(2πm)/(4π²)] (kT)^(3/2) exp(−Φ/kT).  (2)

This is the origin of the three-halves plot. The barrier it reports at one temperature is

B = −d ln(I/T^(3/2))/dβ.

Because ln T = −ln β − ln k, we have d ln T/dβ = −1/β = −kT. A derivative with respect to β is therefore −kT times one with respect to ln T, and

B = kT (d ln I/d ln T − 3/2).  (3)

For a current equal to J, equation (2) gives d ln I/d ln T = 3/2 + Φ/kT, hence B = Φ. The method works when saturated injection limits the current. In general, however, a negative B says just one thing: the current rises less steeply than T^(3/2).

**A current limited by the channel**

In a long diffusive channel, I = nμV/L, where n is the sheet density and L the length. If the gate fixes n and μ varies as T^(−g), then d ln I/d ln T = −g, and (3) gives

B = −(g + 3/2) kT.  (4)

No contact barrier appears here. Even a current that does not change with temperature (g = 0) reads −(3/2)kT, which is −0.039 eV at 300 K. With your g = 1.5 the reading is −3kT = −3 × 0.02585 eV = −0.078 eV.

A simple scattering law shows how such a g arises. Let the phonon scattering rate be proportional to T and independent of energy, so that τ ∝ 1/T. The density of states D of a parabolic two-dimensional band is constant, and the mean of vₓ² at kinetic energy ε is ε/m. The conductivity is

σ = (Dτ/m) ∫₀^∞ ε (−df/dε) dε = (τ/m) ∫₀^∞ D f dε = nτ/m,

after integration by parts. At fixed n this gives g = 1 and B = −(5/2)kT, or −0.065 eV at 300 K.

Fixed density is essential. Below threshold, suppose instead that the band edge stays a distance E_c ≫ kT above the Fermi level. Then n = D kT exp(−E_c/kT), the factor T cancels the 1/T in τ, and d ln I/d ln T = E_c/kT. The same channel now reads B = E_c − (3/2)kT. For E_c = 0.30 eV at 300 K that is 0.261 eV, a positive "barrier" that follows the band edge in the channel. It reflects the contact only at flat band, where E_c = Φ, and even there it reads Φ − (3/2)kT.

**Why the plot looks straight**

By (4) the local slope changes with temperature, so the plot must curve. What does a straight-line fit then return? Write xᵢ = 1/kTᵢ and yᵢ = ln(Iᵢ/Tᵢ^(3/2)). For N points,

Σ_{i<j} (xᵢ − xⱼ)(yᵢ − yⱼ) = N Σᵢ (xᵢ − x̄)(yᵢ − ȳ),

as expanding both sides shows. The same identity with y replaced by x gives the denominator of the least-squares slope. Hence

slope = Σ_{i<j} (xᵢ − xⱼ)² sᵢⱼ / Σ_{i<j} (xᵢ − xⱼ)²,  sᵢⱼ = (yᵢ − yⱼ)/(xᵢ − xⱼ).

Each chord slope sᵢⱼ is an average of local slopes between its two points, and the weights are positive. The fitted barrier therefore lies between the extreme local readings.

For the channel alone, −3kT runs from −0.065 eV at 250 K to −0.103 eV at 400 K. The fit gives −0.081 eV, which is −3kT at 313 K, with R² = 0.995. Over this window the logarithm bends too little for R² to reveal that no fixed activation energy is present.

**Adding contacts with a positive barrier**

At the source, a small voltage drop v gives I = J[1 − exp(−v/kT)] ≈ Jv/kT. At the drain, I = J[exp(v/kT) − 1] has the same linear term. Each contact thus has the resistance

R_c = kT/J ∝ T^(−1/2) exp(Φ/kT),

so that d ln R_c/d ln T = −1/2 − Φ/kT. The channel has d ln R_ch/d ln T = g.

The total is R = 2R_c + R_ch. Let c = 2R_c/R be the share of the contacts. At fixed drain voltage ln I = −ln R + constant, and the logarithmic derivative of a sum weights each term by its share:

d ln I/d ln T = c(1/2 + Φ/kT) − (1 − c)g.

Insert this in (3), and split the 3/2 there into 3c/2 + 3(1 − c)/2:

B = c(Φ − kT) − (1 − c)(g + 3/2)kT.  (5)

As c goes to 0 this returns (4). As c goes to 1 it gives Φ − kT, not Φ, because a low-bias contact conductance varies as T^(1/2) exp(−Φ/kT) and the plot divides by T^(3/2).

Setting B = 0 and collecting the terms in c gives the share at which the sign changes:

c* = (g + 3/2)kT / [Φ + (g + 1/2)kT].  (6)

For Φ > kT this is below 1. A positive barrier then reads negative whenever c < c*.

**Your device, with Φ = +0.10 eV**

I take m = 0.5 and d = 4 (two spins, two valleys). At 300 K, equation (2) gives J = 13.75 µA/µm, so

R_c = 0.02585 V / 13.75 µA/µm = 1.88 kΩ µm.

The channel has R_ch = L/(enμ) = 208.1 kΩ µm in ordinary units. The total is 2 × 1.88 + 208.1 = 211.9 kΩ µm, and the current is

0.01 V / 211.9 kΩ µm = 0.0472 µA/µm,

which is your value. The contacts' share is c = 3.76/211.9 = 0.0177, so (5) gives

B = 0.0177 × (0.100 − 0.0259) − 0.9823 × 0.0776 = −0.075 eV.

The contacts contribute 0.001 eV to this sum. Your fitted −0.078 eV is a weighted average over the window of local readings that run from −0.057 eV at 250 K to −0.103 eV at 400 K. Cooling raises the contacts' share, from 0.4 % at 400 K to 5.3 % at 250 K, and so pulls the reading away from −3kT.

You can see the channel in your own numbers without any barrier formula. Between 250 and 400 K the mean exponent is

ln(0.0311/0.0598)/ln(400/250) = −1.39,

close to the −1.5 of the mobility. The contacts account for the difference in this model, since the channel alone would give −1.5.

Now shorten the channel, keeping the contacts, the density, 300 K and the drain voltage fixed:

5000 nm: c = 0.018, B = −0.075 eV
1000 nm: c = 0.083, B = −0.065 eV
200 nm: c = 0.311, B = −0.030 eV
50 nm: c = 0.644, B = +0.021 eV

The barrier is +0.10 eV in every row. Equation (6) puts the change of sign at

c* = 0.0776/(0.100 + 0.0517) = 0.51,

which these contacts reach at a length of 86 nm (at 0.01 V the slight nonlinearity of the contacts moves the change of sign to 87 nm). An apparent barrier that changes with length in this way is not a property of the contact alone.

**What a truly negative barrier would read**

One might still expect a real barrier of −0.10 eV to show up as −0.10 eV. It does not, because (2) fails there: the states near the band edge are full, and their occupation cannot grow as exp(|Φ|/kT).

Return to (1), which holds for either sign of Φ, and integrate by parts:

J = [d √(2m)/(3π²)] ∫₀^∞ ε^(3/2) (−df/dε) dε.

Put Φ + ε = kTs. Then −df/dε dε becomes w(s) ds with w(s) = 1/[4 cosh²(s/2)], which is even in s. For Φ = −|Φ|,

J ∝ ∫ w(s) h(|Φ| + kTs) ds,  h(u) = u^(3/2) for u > 0 and 0 otherwise.

Pair the points s and −s, and differentiate with respect to kT. Each pair contributes

s [h′(|Φ| + kTs) − h′(|Φ| − kTs)],  s > 0.

This is positive because h′ is zero for u < 0 and increases for u > 0. So J rises with temperature, d ln J/d ln T > 0, and (3) gives

B > −(3/2)kT

for saturated ballistic injection over a fixed negative barrier. When |Φ| ≫ kT, J becomes nearly constant and B approaches −(3/2)kT, whatever the size of |Φ|.

At 300 K a true barrier of −0.10 eV reads −0.034 eV. Your long channel, with a true barrier of +0.10 eV, reads −0.075 eV. The more negative reading belongs to the positive barrier.

At low bias the bound is slightly different. The ballistic conductance is the derivative of J with respect to the Fermi level, so h is replaced by a square root, which is concave above zero, and the conductance may fall a little on heating. The −0.10 eV barrier then reads −0.040 eV. For |Φ|/kT between 0.05 and 40, the lowest reading found numerically is −1.58 kT. These values assume that the contact is the highest point of the band edge. In your device it would not be: at 5×10¹² cm⁻² and 300 K the band edge in the channel lies 0.014 eV above the Fermi level and moves with temperature. Ballistic injection limited by that edge reads about −0.03 eV when saturated and −0.049 eV at low bias, still well short of −3kT.

A reading near −3kT is therefore not what ballistic injection over a fixed negative barrier produces by itself. It does not exclude such a barrier either: if the contacts carry a negligible share of the resistance, (4) holds for both signs of Φ. The slope of the plot then has almost no information about the contact. In this model the 5000 nm fit is −0.081 eV at Φ = −0.10, 0 and +0.05 eV, −0.078 eV at 0.10 eV, −0.057 eV at 0.15 eV and +0.023 eV at 0.20 eV, so the slope mainly limits the barrier from above. The currents themselves carry more information when n, μ(T) and L are known exactly, as in your synthetic set. A barrier of −0.10 eV would give about 0.063 µA/µm at 250 K, not 0.0598. Subtracting the channel, V/I − R_ch, leaves 2R_c ≈ 9.0 kΩ µm at 250 K and 3.8 kΩ µm at 300 K, which in this contact model both correspond to Φ = 0.10 eV. At 350 and 400 K the rounding of the currents leaves Φ only between 0.09 and 0.10 eV and between 0.08 and 0.11 eV. In a real device the channel resistance is rarely known well enough for this subtraction.

**How to get the barrier**

Separate the contacts first. Measure devices of two or more lengths, with the same contacts and density, at low bias. At each temperature, extrapolate R to zero length. With 1000 and 5000 nm,

2R_c = R(1000) − [R(5000) − R(1000)]/4.

Then plot ln[1/(R_c T^(1/2))] against 1/kT. The power is 1/2 because 1/R_c = J/kT, and for thermionic contacts minus the slope is Φ. Applied to computed resistances of the present model from 250 to 400 K, this returns 0.100 eV. The rule assumes lateral injection into a single band over a fixed barrier. If Φ changes linearly with temperature, the slope gives Φ extrapolated to T = 0: a drift of +0.1 or −0.1 meV/K turns 0.100 eV at 300 K into 0.070 or 0.130 eV. If J varies as T exp(−Φ/kT), as in models of vertical injection under a top contact, the plot reads Φ − kT/2, or 0.087 eV at 300 K. A spin splitting of 15 meV in the band raises the reading by about 0.005 eV, and higher valleys within about 0.1 eV of the edge raise it as well.

The price is precision. The extrapolation can be written 2R_c = [5R(1000) − R(5000)]/4. At 300 K the two resistances are 45.4 and 211.9 kΩ µm. Independent errors of 1 % in each give an error of

√(2.27² + 2.12²)/4 = 0.78 kΩ µm

in 2R_c = 3.76 kΩ µm, or about 21 %. At 400 K, where R_c is smaller, the same errors amount to about 90 %, so the extrapolated 2R_c can come out negative, and the barrier fitted from 250 to 400 K scatters by about ±0.04 eV. Shortening both channels at the same ratio reduces this error (200 and 1000 nm give about 5 % at 300 K and a scatter of about ±0.01 eV in the barrier), as long as they remain diffusive and their contacts remain the same. Bringing the two lengths closer together raises it (1000 and 2000 nm give about 33 %).

**How far this carries over to real devices**

The mass, density, mobility and exponent are rough typical values for monolayer MoS₂; 5000 nm is on the long side. The contact resistance of 1.9 kΩ µm assumes perfect transmission above the barrier. With a mean free path of only about 1 nm, some electrons that cross the top of the barrier are scattered back into the metal, which raises R_c. As a rough estimate, the drift-diffusion resistance of a depleted region with an exponential band bending of 4 nm decay length adds about 1.4 kΩ µm in series with each contact at 300 K. It ends up in the zero-length intercept, and the T^(1/2) plot then returns about 0.075 eV instead of 0.10 eV (0.084 and 0.065 eV for decay lengths of 2 and 8 nm), while the 5000 nm device still reads −0.074 eV. Laboratory values range roughly from below one to tens of kΩ µm. If R_c were ten times larger with the same temperature dependence, c would be 37.6/(37.6 + 208.1) = 0.15 and (5) would give −0.054 eV: weaker, but still negative.

Another assumption that can fail at the contact is that electrons only pass over the barrier. For an exponential band bending with a decay length of 4 nm, a WKB estimate of tunnelling multiplies the contact conductance by 2.6 at 300 K. The 5000 nm device then reads −0.077 eV, closer to the channel limit. The cure suffers more: the contact alone, analysed with the T^(1/2) plot, reads 0.057 eV instead of 0.10 eV. Length extrapolation isolates the contact, but it does not turn a tunnelling contact into a thermionic one.

In the channel, two effects weaken the mimicry:

- Threshold drift. If the threshold voltage falls on heating, n rises. For a 30 nm SiO₂ gate oxide the density corresponds to an overdrive of 6.96 V. An assumed fall of 5 mV/K changes the device reading to −0.069 eV. To cancel (4), d ln n/d ln T must equal g + 3/2, which requires a fall of 3 × 6.96 V/300 K = 70 mV/K.

- Defect scattering. Add a temperature-independent defect mobility μ_d and keep the total μ at 30 cm²/Vs. Phonons then supply the fraction 1 − μ/μ_d of the scattering, and the local exponent is g = 1.5(1 − μ/μ_d). For μ_d = 100 cm²/Vs this is 1.05, and the channel reads −2.55kT = −0.066 eV. That choice implies a phonon-limited mobility of only 43 cm²/Vs at 300 K, below the values usually calculated for monolayer MoS₂. With 200 cm²/Vs instead, μ_d is 35 cm²/Vs, g is about 0.2 and the channel reads −0.045 eV, still negative but close to −(3/2)kT.

Other corrections are small here. Fermi statistics change the injected current by 0.7 % and the low-bias contact conductance by 1.5 % (the T^(1/2) fit becomes 0.098 eV), and a drain voltage of 0.1 V leaves the reading at −0.075 eV. The mean free path is about 1 nm, so even the 50 nm channel is diffusive. Its product with the thermal wave number is only about 0.7, so the semiclassical band picture is marginal at this mobility; equation (4) needs only the measured μ(T), but the contact estimates are rough. The oxide field of 2.3 MV/cm is below the rough 10 MV/cm at which good SiO₂ breaks down.

For your data set, then, the negative apparent barrier is accounted for by the falling mobility together with the division by T^(3/2), and the sign of the Schottky barrier has to come from the separated contact resistance, obtained by length extrapolation or, where the channel resistance is known, by subtraction. The numerical output below lists the values in more detail.

Computed results

```
true barrier 0.10 eV; g = 1.5; mass 0.5 m_e; deg. 4
density 5.0e+12 cm^-2; mobility 30 cm2/Vs at 300 K
length 5000 nm; drain voltage 0.01 V
kT at 300 K: 0.02585 eV
saturated injection at 300 K: 13.75 uA/um
one contact, 300 K: 1.879 kOhm um
channel, 300 K: 208.1 kOhm um
T (K), I (uA/um), contact share, local apparent barrier (eV):
  250  0.05981  0.0534  -0.0570
  275  0.05314  0.0297  -0.0667
  300  0.04721  0.0177  -0.0749
  325  0.04215  0.0113  -0.0823
  350  0.03785  0.0076  -0.0893
  375  0.03421  0.0053  -0.0961
  400  0.03110  0.0038  -0.1028
fit 250-400 K, device: -0.0781 eV, R^2 0.9933
fit 250-400 K, channel only: -0.0809 eV, R^2 0.9954
its effective temperature: 313.0 K
-(g+3/2)kT at 300 K: -0.0776 eV
-(3/2)kT at 300 K (constant current): -0.0388 eV
phonon rate ~ T, fixed density, 300 K: -0.0646 eV
same, band edge fixed at 0.30 eV: 0.2612 eV
contact-limited, saturated, 300 K: 0.1000 eV
length (nm), contact share, apparent barrier (eV), 300 K:
  5000  0.0177  -0.0749
  1000  0.0829  -0.0650
  200  0.3111  -0.0302
  50  0.6437  0.0208
sign change: 86.4 nm, share 0.5112
barrier recovered from 1000 and 5000 nm: 0.1001 eV
true barrier -0.10 eV, saturated, reads -0.0345 eV
true barrier -0.10 eV, low bias, reads -0.0405 eV
lowest low-bias ballistic reading: -1.585 kT
Neglected effects at 300 K:
Boltzmann error of injection: 0.74 %
band-bending length: 4 nm
tunnelling: contact conductance times 2.56
  contact alone then reads 0.0570 eV
  5000 nm device then reads -0.0768 eV
threshold fall 5 mV/K: reads -0.0694 eV
  fall that cancels channel reading: 69.6 mV/K
defect mobility 100 cm2/Vs: local g 1.05
  channel then reads -0.0659 eV
drain voltage 0.1 V: device reads -0.0749 eV
mean free path 1.15 nm
drift/thermal speed 4.4e-05; heating 2.0e-06 K
oxide 30 nm, overdrive 6.96 V
oxide field 2.32 MV/cm
```
